**Activation volume from the logarithmic relaxation of film stress**

The program tests \(V=kT/S\), where \(S\) is the late fall of film stress per unit of \(\ln t\), \(T\) is the temperature and \(V\) is the activation volume conjugate to film stress. For \(S=5\) MPa, \(T=300\) K and Burgers length \(b=0.286\) nm, it prints \(V=0.828\) nm³, or 35.4 \(b^3\). It asserts that numerical integration of the rate equation reproduces the logarithmic law, that the late slope is the same for two values of the modulus, and that linear hardening multiplies the measured volume by \(1+H/M\), with \(H\) the hardening modulus and \(M\) the biaxial modulus. A sum over the twelve fcc slip systems confirms the Schmid factor \(\sqrt6/9\) for a (111) film and the conversion to a shear activation volume of 130 \(b^3\). Quadrature checks the reverse-jump correction, and a finite-difference solution checks the factor 3 in the steady grain-boundary diffusion rate. The output also shows the volume read between 100 s and 10,000 s when one neglected effect at a time is added. These readings run from 33.8 \(b^3\) for 1 K of warming to 42.8 \(b^3\) for \(H/M=0.2\), against 35.8 \(b^3\) with none of them. Diffusion from an open surface enters only at its steady rate, which gives 34.2 \(b^3\). At 10,000 s the stress profile is still far from steady, and atoms enter faster than at the steady rate, so this reading understates the effect of diffusion, which could lower the volume to about 25–30 \(b^3\).

## Check in Python

```python
# Result under test: a film whose biaxial stress falls by S per unit of ln(time)
# has the apparent activation volume V = k T / S (conjugate to film stress).
# For S = 5 MPa, T = 300 K and Burgers length b = 0.286 nm, V is near 35 b^3.
# The volume conjugate to resolved shear stress is V / m, m = Schmid factor.
# Symbols: M biaxial modulus, e in-plane plastic strain, H hardening modulus,
# t0 onset time of the logarithmic law. SI units inside, practical units printed.
import itertools
import numpy as np
from scipy.constants import k as kB, e as qe
from scipy.integrate import solve_ivp, quad

T0, S, b = 300.0, 5e6, 0.286e-9
kT = kB * T0
V = kT / S
ratio = V / b**3

# Rough typical values for an aluminium film on silicon
sigma0, M = 200e6, 108e9
rate_i, rate_pre = 1e-5, 1e6            # initial rate and attempt prefactor, 1/s
dalpha = 20e-6                          # thermal expansion mismatch, 1/K
h_film, grain = 500e-9, 500e-9
omega = 1.66e-29                        # atomic volume, m^3
dD0, Q_gb = 5e-14, 0.87                 # boundary width x diffusivity, m^3/s; eV
t1, t2 = 100.0, 1e4
g0 = np.log(rate_pre / rate_i)          # initial barrier in units of kT
t0 = kT / (V * M * rate_i)


def relax(times, mod=M, hard=0.0, drift=0.0, gb=0.0, quadratic=False):
    """Film stress at the given times, from integration of the plastic strain."""
    def stress(t, strain):
        return sigma0 - mod * strain - mod * dalpha * drift * t / t2

    def rate(t, y):
        s = stress(t, y[0])
        temp = T0 + drift * t / t2
        work = V * (s - hard * y[0] - sigma0) / kT
        g = g0 * (1 - work / (2 * g0))**2 if quadratic else g0 - work
        return [rate_pre * np.exp(-g * T0 / temp) + gb * s]

    sol = solve_ivp(rate, (0, times[-1]), [0.0], method="LSODA",
                    t_eval=times, rtol=1e-10, atol=1e-14)
    assert sol.success
    return stress(sol.t, sol.y[0])


def apparent(stresses):
    """Activation volume in b^3 read from the stress drop between t1 and t2."""
    return kT * np.log(t2 / t1) / (stresses[0] - stresses[1]) / b**3


# Logarithmic law against integration of the rate equation
window = np.array([t1, t2])
base = relax(window)
law = sigma0 - S * np.log(1 + window / t0)
assert np.allclose(sigma0 - base, sigma0 - law, rtol=1e-5)
assert 35 < ratio < 36

# The late slope does not depend on the modulus
late = np.array([1e6, np.e * 1e6])
for modulus in (M, M / 2):
    s_late = relax(late, mod=modulus)
    assert abs((s_late[0] - s_late[1]) / S - 1) < 1e-4

# Resolved shear on all twelve fcc slip systems of a (111) film
n = np.ones(3) / np.sqrt(3)
biaxial = np.eye(3) - np.outer(n, n)
planes = [np.array(p) / np.sqrt(3) for p in
          ((1, 1, 1), (-1, 1, 1), (1, -1, 1), (1, 1, -1))]
dirs = [np.array(d) / np.sqrt(2) for d in
        ((1, 1, 0), (1, -1, 0), (1, 0, 1), (1, 0, -1), (0, 1, 1), (0, 1, -1))]
systems = [(d, p) for p, d in itertools.product(planes, dirs)
           if abs(d @ p) < 1e-12]
schmid = np.array([d @ biaxial @ p for d, p in systems])
m = np.sqrt(6) / 9
active = int(np.sum(np.abs(schmid) > 1e-9))
assert len(systems) == 12 and active == 6
assert np.allclose(np.abs(schmid)[np.abs(schmid) > 1e-9], m)
slip_sum = sum(np.sign(round(f, 9)) * (np.outer(d, p) + np.outer(p, d)) / 2
               for f, (d, p) in zip(schmid, systems))
assert np.allclose(slip_sum, active * m / 2 * (np.eye(3) - 3 * np.outer(n, n)))

# Relaxation driven by shear slip with the shear activation volume
V_shear = V / m
u = np.array([1, -1, 0]) / np.sqrt(2)   # an in-plane direction
in_plane = np.array([(u @ d) * (u @ p) for d, p in systems])
slip0 = rate_i / (in_plane @ (2 * np.sinh(schmid * sigma0 * V_shear / kT)))


def slip_rate(t, y):
    shear = schmid * (sigma0 - M * y[0])
    return [slip0 * (in_plane @ (2 * np.sinh(shear * V_shear / kT)))]


slip = solve_ivp(slip_rate, (0, late[-1]), [0.0], method="LSODA",
                 t_eval=late, rtol=1e-10, atol=1e-14)
assert slip.success
assert abs(M * (slip.y[0, 1] - slip.y[0, 0]) / S - 1) < 1e-4

# Linear hardening multiplies the measured volume by 1 + H/M
hard_ratio = 0.2
s_hard = relax(late, hard=hard_ratio * M)
assert abs(kT / (s_hard[0] - s_hard[1]) / (V * (1 + hard_ratio)) - 1) < 1e-4

# Reverse jumps: logarithmic slope from quadrature of the sinh law
for x in (2.1, 3.0):
    elapsed = quad(lambda z: 1 / (2 * np.sinh(z)), x, 40, epsabs=1e-13)[0]
    slope = 2 * np.sinh(x) * elapsed
    assert abs(slope - (1 - 2 / 3 * np.exp(-2 * x))) < 1e-4
x_min = 0.5 * np.log(2 / 3 / 0.01)

# Steady grain-boundary diffusion: -s'' = 1, s = 0 at surface, s' = 0 at substrate
N = 400
dz = 1 / N
lap = (np.diag(2 * np.ones(N)) - np.diag(np.ones(N - 1), 1)
       - np.diag(np.ones(N - 1), -1)) / dz**2
lap[0, 0] = 3 / dz**2                   # surface value zero at the cell face
lap[-1, -1] = 1 / dz**2                 # no flux at the last cell face
mean_stress = np.linalg.solve(lap, np.ones(N)).mean()
assert abs(1 / mean_stress - 3) < 1e-3
dD = dD0 * np.exp(-Q_gb * qe / kT)
gb_coeff = 3 * omega * dD / (kT * h_film**2 * grain)

# Neglected effects, one at a time
v_base = apparent(base)
v_hard = apparent(relax(window, hard=hard_ratio * M))
v_quad = apparent(relax(window, quadratic=True))
v_warm = apparent(relax(window, drift=1.0))
v_cool = apparent(relax(window, drift=-1.0))
v_gb = apparent(relax(window, gb=gb_coeff))
glide = rate_i * np.exp(V * (base - sigma0) / kT)


def show(label, value, unit, fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}")


show("Temperature", T0, "K")
show("Stress fall per ln unit", S / 1e6, "MPa")
show("Stress fall per decade", S * np.log(10) / 1e6, "MPa")
show("Burgers length", b * 1e9, "nm")
show("Thermal energy kT", kT * 1e21, "1e-21 J")
show("Thermal energy kT", kT / qe, "eV")
show("b^3", b**3 * 1e27, "nm^3")
show("Apparent activation volume V", V * 1e27, "nm^3")
show("V / b^3", ratio, "")
show("V / b^3 if 5 MPa were per decade", ratio * np.log(10), "")
show("Schmid factor, (111) film", m, "")
show("Equally loaded slip systems", active, "")
show("Shear activation volume", V_shear * 1e27, "nm^3")
show("Shear activation volume / b^3", V_shear / b**3, "")
show("Obstacle spacing for width b, if independent of stress", V_shear / b**2 * 1e9, "nm")
show("Initial film stress", sigma0 / 1e6, "MPa")
show("Biaxial modulus", M / 1e9, "GPa")
show("Initial plastic rate", rate_i, "1/s")
show("Assumed rate prefactor", rate_pre, "1/s")
show("Initial barrier / kT", g0, "")
show("Initial barrier", g0 * kT / qe, "eV")
show("Onset time t0", t0, "s")
show("Window start", t1, "s")
show("Window end", t2, "s")
show("Stress at window start", base[0] / 1e6, "MPa")
show("Stress at window end", base[1] / 1e6, "MPa")
show("Volume read in window", v_base, "b^3")
show("Assumed hardening ratio H/M", hard_ratio, "")
show("Volume read with hardening", v_hard, "b^3")
show("True volume if 5 MPa includes hardening",
     ratio / (1 + hard_ratio), "b^3")
show("Volume read with quadratic barrier", v_quad, "b^3")
show("Expansion mismatch", dalpha * 1e6, "1e-6/K")
show("Thermal stress per kelvin", M * dalpha / 1e6, "MPa/K")
show("Volume read with 1 K warming", v_warm, "b^3")
show("Volume read with 1 K cooling", v_cool, "b^3")
show("Least effective stress for 1% slope error", x_min * S / 1e6, "MPa")
show("Film thickness", h_film * 1e9, "nm")
show("Grain size", grain * 1e9, "nm")
show("Atomic volume", omega * 1e27, "nm^3")
show("Boundary diffusion prefactor", dD0, "m^3/s")
show("Boundary diffusion energy", Q_gb, "eV")
show("Boundary width x diffusivity", dD, "m^3/s")
show("Glide rate at window start", glide[0], "1/s")
show("Glide rate at window end", glide[1], "1/s")
show("Steady open-surface diffusion rate at window-end stress", gb_coeff * base[1], "1/s")
show("Volume read with steady-rate open-surface diffusion", v_gb, "b^3")
print("tests ok")
```

Printed output:

```
Temperature: 300 K
Stress fall per ln unit: 5 MPa
Stress fall per decade: 11.51 MPa
Burgers length: 0.286 nm
Thermal energy kT: 4.142 1e-21 J
Thermal energy kT: 0.02585 eV
b^3: 0.02339 nm^3
Apparent activation volume V: 0.8284 nm^3
V / b^3: 35.41 
V / b^3 if 5 MPa were per decade: 81.54 
Schmid factor, (111) film: 0.2722 
Equally loaded slip systems: 6 
Shear activation volume: 3.044 nm^3
Shear activation volume / b^3: 130.1 
Obstacle spacing for width b, if independent of stress: 37.21 nm
Initial film stress: 200 MPa
Biaxial modulus: 108 GPa
Initial plastic rate: 1e-05 1/s
Assumed rate prefactor: 1e+06 1/s
Initial barrier / kT: 25.33 
Initial barrier: 0.6548 eV
Onset time t0: 4.63 s
Window start: 100 s
Window end: 1e+04 s
Stress at window start: 184.4 MPa
Stress at window end: 161.6 MPa
Volume read in window: 35.76 b^3
Assumed hardening ratio H/M: 0.2 
Volume read with hardening: 42.84 b^3
True volume if 5 MPa includes hardening: 29.51 b^3
Volume read with quadratic barrier: 38.75 b^3
Expansion mismatch: 20 1e-6/K
Thermal stress per kelvin: 2.16 MPa/K
Volume read with 1 K warming: 33.75 b^3
Volume read with 1 K cooling: 37.95 b^3
Least effective stress for 1% slope error: 10.5 MPa
Film thickness: 500 nm
Grain size: 500 nm
Atomic volume: 0.0166 nm^3
Boundary diffusion prefactor: 5e-14 m^3/s
Boundary diffusion energy: 0.87 eV
Boundary width x diffusivity: 1.212e-28 m^3/s
Glide rate at window start: 4.425e-07 1/s
Glide rate at window end: 4.627e-09 1/s
Steady open-surface diffusion rate at window-end stress: 1.884e-09 1/s
Volume read with steady-rate open-surface diffusion: 34.18 b^3
tests ok
```
